# Why bisection can misidentify a displacement threshold in molecular dynamics: verification in Python

```python
"""
Result under test: bisection in recoil energy closes on SOME edge where the
outcome changes from 'no defect' to 'stable defect', not always the lowest.
Outcome s(E): 0 for E<a, 1 for a<=E<b, 0 for b<=E<c, 1 for E>=c.
Reduced molecular dynamics: m x'' = -V'(x) - m*gamma*x', launched at x=0.
Extrema of V, spaced by L: lattice site A (0), saddle S1 (U1), interstitial
site B (VB), saddle S2 (U2), separated pair C (VC, flat beyond).
Internal units: eV, nm, fs. A return to A means recombination.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

MASS_U = 28.085
M = MASS_U * sc.atomic_mass * 1e12 / sc.e      # eV fs^2 / nm^2
L, U1, VB, U2, VC = 0.15, 9.0, 8.0, 11.0, 8.0
GAMMA = 0.004                                  # 1/fs
DT, T_END = 0.25, 1500.0                       # fs
K_SITE = U1 * np.pi**2 / (2 * L**2)            # curvature of V at A
KB = sc.k / sc.e
rng = np.random.default_rng(7)


def heights(u2):
    return np.array([0.0, U1, VB, u2, VC])


def potential(x, u2=U2):
    h = heights(u2)
    i = int(min(max(np.floor(x / L), 0), 3))
    return h[i] + (h[i + 1] - h[i]) * (1 - np.cos(np.pi * (x / L - i))) / 2


def make_force(u2):
    amp = np.concatenate(([0.0], np.diff(heights(u2)) * np.pi / (2 * L), [0.0]))

    def force(x):
        r = x / L
        i = np.clip(np.floor(r), -1, 4).astype(int) + 1
        return -amp[i] * np.abs(np.sin(np.pi * r)) - K_SITE * np.minimum(x, 0.0)
    return force


def simulate(energy, u2=U2, gamma=GAMMA, kT=0.0):
    """Final site (0=A, 1=B, 2=C), largest x, time beyond S1, launch energy."""
    energy = np.asarray(energy, float)
    x = np.zeros_like(energy)
    v = np.sqrt(2 * energy / M)
    if kT > 0:
        x = x + np.sqrt(kT / K_SITE) * rng.standard_normal(x.shape)
        v = v + np.sqrt(kT / M) * rng.standard_normal(x.shape)
    launch = 0.5 * M * v**2 + 0.5 * K_SITE * x**2
    force = make_force(u2)
    damp = np.exp(-gamma * DT)
    kick = np.sqrt(kT / M * (1 - damp**2))
    xmax, beyond = x.copy(), np.zeros_like(x)
    f = force(x)
    for _ in range(int(T_END / DT)):
        v = v + f * (DT / (2 * M))
        x = x + v * (DT / 2)
        v = v * damp
        if kT > 0:
            v = v + kick * rng.standard_normal(x.shape)
        x = x + v * (DT / 2)
        f = force(x)
        v = v + f * (DT / (2 * M))
        xmax = np.maximum(xmax, x)
        beyond += x > L
    site = (x > L).astype(int) + (x > 3 * L)
    return site, xmax, beyond * DT, launch


def manifold_edge(saddle, side, gamma=GAMMA):
    """Launch energy at x=0 of the path that comes to rest on a saddle."""
    h = heights(U2)
    drop = h[saddle] - h[saddle + side]
    kappa2 = drop * np.pi**2 / (2 * L**2 * M)
    mu = gamma / 2 + np.sqrt(gamma**2 / 4 + kappa2)
    xi = side * 1e-5
    force = make_force(U2)

    def backward(t, y):
        return [-y[1], -(force(y[0]) / M - gamma * y[1])]

    def at_site(t, y):
        return y[0]
    at_site.terminal = True
    sol = solve_ivp(backward, (0, 3000), [saddle * L + xi, -mu * xi],
                    events=at_site, rtol=1e-9, atol=1e-12, max_step=3.0)
    assert sol.status == 1
    return 0.5 * M * sol.y[1, -1]**2


def bisect(lo, hi, outcome, n):
    lo, hi = np.array(lo, float), np.array(hi, float)
    history = []
    for _ in range(n):
        mid = (lo + hi) / 2
        s = outcome(mid)
        history.append((mid, s))
        lo, hi = np.where(s, lo, mid), np.where(s, mid, hi)
    return lo, hi, history


# Edges from a scan of trajectories, then refined
STEP = 0.02
grid = 8.0 + STEP * np.arange(600)
stable = simulate(grid)[0] > 0
k = np.flatnonzero(stable[1:] != stable[:-1])
assert len(k) == 3 and not stable[0] and stable[-1]
lo, hi, left = grid[k], grid[k + 1], stable[k]
rows = np.arange(3)
for _ in range(2):
    trial = lo[:, None] + (hi - lo)[:, None] * np.linspace(0, 1, 41)
    s = (simulate(trial.ravel())[0] > 0).reshape(trial.shape)
    j = np.argmax(s != left[:, None], axis=1)
    assert np.all(j > 0)
    lo, hi = trial[rows, j - 1], trial[rows, j]
a, b, c = (lo + hi) / 2

# The same edges from the stable manifolds of the saddles
man = np.array([manifold_edge(1, -1), manifold_edge(1, 1), manifold_edge(3, -1)])
assert np.max(np.abs(man - [a, b, c])) < 3e-3   # time-step error


def weak_damping(gamma):
    return U1 + 2 * L / np.pi * gamma * np.sqrt(2 * M * U1)


err_full = man[0] - weak_damping(GAMMA)
err_half = manifold_edge(1, -1, GAMMA / 2) - weak_damping(GAMMA / 2)
assert 3 < err_full / err_half < 5              # error of second order

# Mechanism: one energy in each band
probe = np.array([(a + b) / 2, (b + c) / 2, c + 2.0])
p_site, p_xmax, p_time, _ = simulate(probe)
assert list(p_site) == [1, 0, 2]
assert L < p_xmax[1] < 3 * L


# Window condition: release from rest at S2, energy left at S1
def energy_at_s1(u2):
    def loss(y, e):
        kin = max(e[0] - potential(3 * L - y, u2), 0.0)
        return [-GAMMA * np.sqrt(2 * M * kin)]
    return solve_ivp(loss, (0, 2 * L), [u2], rtol=1e-7, atol=1e-9,
                     max_step=L / 100).y[0, -1]


u2_crit = brentq(lambda u: energy_at_s1(u) - U1, U1 + 0.05, 12.0, xtol=1e-4)


def count_edges(**kw):
    s = simulate(grid[::2], **kw)[0] > 0
    return int(np.sum(s[1:] != s[:-1]))


n_above = count_edges(u2=u2_crit + 0.2)
n_below = count_edges(u2=u2_crit - 0.2)
GAMMA_STRONG = 0.02
n_strong = count_edges(gamma=GAMMA_STRONG)
assert (n_above, n_below, n_strong) == (3, 1, 1)

# Bisection on real trajectories
br_lo = np.array([5.0, 5.0, 6.0, 4.0])
br_hi = np.array([20.0, 17.0, 24.0, 26.0])
assert np.all(simulate(br_lo)[0] == 0) and np.all(simulate(br_hi)[0] > 0)
N_BIS = 11
f_lo, f_hi, hist = bisect(br_lo, br_hi, lambda e: simulate(e)[0] > 0, N_BIS)
hit_a = (f_lo <= a + 1e-4) & (a - 1e-4 <= f_hi)
hit_c = (f_lo <= c + 1e-4) & (c - 1e-4 <= f_hi)
assert np.all(hit_a ^ hit_c) and hit_a.any() and hit_c.any()

# Any odd number of edges: the search ends on an upward edge
edges = np.sort(rng.random((4000, 5)), axis=1)
_, end, _ = bisect(np.zeros(4000), np.ones(4000),
                   lambda e: (edges <= e[:, None]).sum(1) % 2 == 1, 48)
near = np.argmin(np.abs(edges - end[:, None]), axis=1)
assert np.all(near % 2 == 0)
assert np.max(np.min(np.abs(edges - end[:, None]), axis=1)) < 1e-10
frac_lowest = np.mean(near == 0)


# Error probability for a randomly placed bracket of width W
def outcome(e):
    return ((e >= a) & (e < b)) | (e >= c)


W, N = 10.0, 40000
u = (np.arange(N) + 0.5) / N
start = (c - W) + u * (W - (c - a))
_, end, _ = bisect(start, start + W, outcome, 40)
p_count = np.mean(np.abs(end - c) < 1e-6)
ell, w = c - a, c - b
d = W
while d > ell:
    d /= 2
overlap = max(0.0, min(ell, d) - max(b - a, ell - d))
p_formula = ((w + overlap) / (2 * d) - w / W) / (1 - ell / W)
assert abs(p_count - p_formula) < 1e-3


# Remedy: upward scan, then bisection of the first 0 -> 1 interval
def scan_miss(h):
    pts = 5.0 + h * u[:, None] + h * np.arange(14)
    first = np.argmax(outcome(pts), axis=1)
    r = np.arange(N)
    _, e, _ = bisect(pts[r, first - 1], pts[r, first], outcome, 40)
    return np.mean(np.abs(e - a) > 1e-6)


miss1, miss2 = scan_miss(1.0), scan_miss(2.0)
assert b - a > 1.0 and miss1 == 0.0
assert abs(miss2 - (1 - (b - a) / 2.0)) < 1e-3

# Weight of damaging recoils for a 1/E^2 recoil spectrum
weight = 1 / a - 1 / b + 1 / c
weight_scan = np.sum(stable / grid**2) * STEP + 1 / (grid[-1] + STEP / 2)
assert abs(weight_scan / weight - 1) < 0.01

# Thermal motion at 300 K
kT = KB * 300
n_th = 600
_th = simulate(np.repeat(probe, n_th), kT=kT)
p_th = (_th[0] > 0).reshape(3, n_th).mean(axis=1)
spread = _th[3].reshape(3, n_th).std(axis=1)
spread_formula = np.sqrt(2 * probe * kT)
assert np.all(np.abs(spread / spread_formula - 1) < 0.12)  # sampling error
assert p_th[0] > p_th[1] + 0.2 and p_th[2] > p_th[1] + 0.2
hw = sc.hbar / sc.e * np.sqrt(K_SITE / M) * 1e15
kT_q = hw / 2 / np.tanh(hw / (2 * kT))
spread_q = np.sqrt(2 * probe[1] * kT_q)

# Thermal recombination of the pair at B over S1
om1 = np.sqrt((U1 - VB) * np.pi**2 / (2 * L**2 * M))
om2 = np.sqrt((U2 - VB) * np.pi**2 / (2 * L**2 * M))
attempt = 1 / (np.pi / om1 + np.pi / om2)       # 1/fs


def lifetime(T):
    t = KB * T
    rate = attempt * np.exp(-(U1 - VB) / t)
    z = quad(lambda x: np.exp(-(potential(x) - VB) / t), L, 3 * L,
             points=[2 * L], limit=200)[0]
    flux = np.sqrt(t / (2 * np.pi * M)) * np.exp(-(U1 - VB) / t) / z
    assert abs(flux / rate - 1) < 0.06          # anharmonic well
    return 1e-15 / rate


life300, life900 = lifetime(300), lifetime(900)
period = 2 * np.pi / np.sqrt(K_SITE / M)

print(f"atom mass: {MASS_U} u; spacing of extrema L: {L} nm")
print(f"heights U1, VB, U2, VC: {U1}, {VB}, {U2}, {VC} eV")
print(f"damping rate gamma: {GAMMA} 1/fs; time step {DT} fs; run {T_END} fs")
print(f"edges a, b, c from trajectories: {a:.3f}, {b:.3f}, {c:.3f} eV")
print(f"edges a, b, c from manifolds: {man[0]:.3f}, {man[1]:.3f}, {man[2]:.3f} eV")
print(f"stable island b-a: {b-a:.3f} eV; recombination window c-b: {c-b:.3f} eV")
print(f"weak-damping estimate of a: {weak_damping(GAMMA):.3f} eV")
print(f"its error at gamma, gamma/2: {err_full:.4f}, {err_half:.4f} eV")
for e, st, xm, tb in zip(probe, p_site, p_xmax, p_time):
    print(f"launch {e:.2f} eV: ends at {'ABC'[st]}, largest x {xm:.3f} nm")
print(f"time beyond S1 in the recombining run: {p_time[1]:.0f} fs")
print(f"lattice-site vibration period: {period:.1f} fs")
print(f"critical U2 for a window: {u2_crit:.3f} eV")
print(f"edges found at critical U2 +0.2 eV, -0.2 eV: {n_above}, {n_below}")
print(f"edges found at gamma = {GAMMA_STRONG} 1/fs: {n_strong}")
for i in range(4):
    print(f"bisection from {br_lo[i]:.0f}-{br_hi[i]:.0f} eV: final bracket "
          f"{f_lo[i]:.3f}-{f_hi[i]:.3f} eV, edge {'a' if hit_a[i] else 'c'}")
for i in (0, 1):
    path = ", ".join(f"{m[i]:.3f}:{int(s[i])}" for m, s in hist[:6])
    print(f"first trials from {br_lo[i]:.0f}-{br_hi[i]:.0f} eV (E in eV:s): {path}")
print(f"bisection steps: {N_BIS}; overestimate c-a: {c-a:.3f} eV")
print(f"five random edges: fraction ending on the lowest: {frac_lowest:.3f}")
print(f"random bracket, width W: {W:.0f} eV; d: {d:.2f} eV; overlap o: {overlap:.3f} eV")
print(f"probability of ending at c, counted: {p_count:.4f}; formula: {p_formula:.4f}")
print(f"simple ratio (c-b)/(c-a): {w/ell:.4f}")
print(f"island missed by upward scan, step 1 eV: {miss1:.3f}; step 2 eV: {miss2:.3f}")
print(f"1/E^2 recoil weight, true: {weight:.5f} 1/eV; from scan: {weight_scan:.5f} 1/eV")
print(f"single threshold with the same weight: {1/weight:.2f} eV")
print(f"weight error if a is used: {100*(1/a/weight-1):+.1f} %")
print(f"weight error if c is used: {100*(1/c/weight-1):+.1f} %")
for e, p, sp, sf in zip(probe, p_th, spread, spread_formula):
    print(f"300 K, {e:.2f} eV: stable fraction {p:.2f}; launch spread "
          f"{sp:.2f} eV, formula {sf:.2f} eV")
print(f"thermal runs per energy: {n_th}")
print(f"site quantum: {hw:.4f} eV; kT at 300 K: {kT:.4f} eV")
print(f"launch spread with zero-point motion, {probe[1]:.2f} eV: {spread_q:.2f} eV")
print(f"attempt frequency at B: {attempt*1e3:.2f} THz; barrier B to A: {U1-VB:.1f} eV")
print(f"pair lifetime at 300 K: {life300:.2e} s; at 900 K: {life900:.2e} s")
print("checks complete")
```

Running it gives:

```
atom mass: 28.085 u; spacing of extrema L: 0.15 nm
heights U1, VB, U2, VC: 9.0, 8.0, 11.0, 8.0 eV
damping rate gamma: 0.004 1/fs; time step 0.25 fs; run 1500.0 fs
edges a, b, c from trajectories: 9.903, 11.422, 13.685 eV
edges a, b, c from manifolds: 9.904, 11.423, 13.686 eV
stable island b-a: 1.518 eV; recombination window c-b: 2.263 eV
weak-damping estimate of a: 9.874 eV
its error at gamma, gamma/2: 0.0298, 0.0074 eV
launch 10.66 eV: ends at B, largest x 0.361 nm
launch 12.55 eV: ends at A, largest x 0.401 nm
launch 15.68 eV: ends at C, largest x 1.849 nm
time beyond S1 in the recombining run: 185 fs
lattice-site vibration period: 76.3 fs
critical U2 for a window: 9.670 eV
edges found at critical U2 +0.2 eV, -0.2 eV: 3, 1
edges found at gamma = 0.02 1/fs: 1
bisection from 5-20 eV: final bracket 13.679-13.687 eV, edge c
bisection from 5-17 eV: final bracket 9.898-9.904 eV, edge a
bisection from 6-24 eV: final bracket 9.902-9.911 eV, edge a
bisection from 4-26 eV: final bracket 13.679-13.689 eV, edge c
first trials from 5-20 eV (E in eV:s): 12.500:0, 16.250:1, 14.375:1, 13.438:0, 13.906:1, 13.672:0
first trials from 5-17 eV (E in eV:s): 11.000:1, 8.000:0, 9.500:0, 10.250:1, 9.875:0, 10.062:1
bisection steps: 11; overestimate c-a: 3.781 eV
five random edges: fraction ending on the lowest: 0.344
random bracket, width W: 10 eV; d: 2.50 eV; overlap o: 0.982 eV
probability of ending at c, counted: 0.6796; formula: 0.6796
simple ratio (c-b)/(c-a): 0.5984
island missed by upward scan, step 1 eV: 0.000; step 2 eV: 0.241
1/E^2 recoil weight, true: 0.08650 1/eV; from scan: 0.08647 1/eV
single threshold with the same weight: 11.56 eV
weight error if a is used: +16.7 %
weight error if c is used: -15.5 %
300 K, 10.66 eV: stable fraction 0.65; launch spread 0.72 eV, formula 0.74 eV
300 K, 12.55 eV: stable fraction 0.20; launch spread 0.80 eV, formula 0.81 eV
300 K, 15.68 eV: stable fraction 0.97; launch spread 0.92 eV, formula 0.90 eV
thermal runs per energy: 600
site quantum: 0.0542 eV; kT at 300 K: 0.0259 eV
launch spread with zero-point motion, 12.55 eV: 0.93 eV
attempt frequency at B: 5.54 THz; barrier B to A: 1.0 eV
pair lifetime at 300 K: 1.14e+04 s; at 900 K: 7.18e-08 s
checks complete
```
